# Does a free threshold improve a Weibull lifetime fit?

**Question**

I stress ten large-area SiO$_2$ capacitors, about 7 nm thick, at constant voltage. The breakdown times in seconds are

14.4, 74.6, 168.7, 300.3, 479.5, 725.1, 1071.9, 1594.6, 2496.2, 4794.2.

A two-parameter Weibull fit gives a slope near 0.75. I then freed a threshold time before which no device can fail, expecting a fit at least as good and a better estimate of early failures. Instead the threshold runs up to the first failure, and the log-likelihood improves each time I tighten the stopping tolerance. Is the optimizer at fault? Does the rising likelihood show that a threshold exists?

**Answer**

The optimizer is doing what it was asked to do: the function it is maximizing has no finite maximum. Its rise is not evidence for a threshold. An extra parameter cannot lower the best attainable likelihood, but that is a statement about the fit to this sample, not about the error of the estimated lifetime.

**Where the infinity comes from**

Let $g$ be the threshold, $\beta$ the slope and $\eta$ the scale. For $t>g$ the failure probability and density are

$$F(t)=1-e^{-x^\beta},\qquad f(t)=\frac{\beta}{\eta}x^{\beta-1}e^{-x^\beta},\qquad x=\frac{t-g}{\eta}.$$

Assume $n\ge2$ independent, complete failure times with a single smallest value $t_1$. Write $y_i=t_i-g$; all $y_i$ must be positive. Each device contributes $\ln\beta-\beta\ln\eta+(\beta-1)\ln y_i-(y_i/\eta)^\beta$, so

$$\ln L=n\ln\beta-n\beta\ln\eta+(\beta-1)\sum_i\ln y_i-\eta^{-\beta}\sum_i y_i^\beta. \tag{1}$$

Times are in seconds here; a change of unit shifts $\ln L$ by a constant and leaves differences alone.

Now hold $\beta$ and $\eta$ fixed and let $\delta=t_1-g$ shrink to zero. The other gaps tend to the positive numbers $t_i-t_1$, and $\delta^\beta\to0$. One term in (1) is singular:

$$\ln L=(\beta-1)\ln\delta+\text{finite part}. \tag{2}$$

Since $\ln\delta\to-\infty$, the likelihood diverges upward for $\beta<1$, stays finite for $\beta=1$, and vanishes for $\beta>1$. If $m$ devices share the smallest time, the coefficient becomes $m(\beta-1)$.

The reason is simple. For $\beta<1$ the density is infinite at its own threshold, though its integral is finite. The fit places that spike on one observation and collects an unlimited density there. At fixed $\beta<1$ and $\eta$ the other observations gain too, by a finite amount, because the density falls with time after the threshold. If $\beta$ and $\eta$ are refitted, the others eventually lose, but more slowly than the first one gains.

The slope in (2) is the *trial* slope, not the slope of the population. If the optimizer may visit $\beta<1$, the supremum is infinite for every sample of the assumed kind, including one drawn from a population with slope 3.

**Can there be a sensible maximum elsewhere?**

Differentiate (1) with respect to $g$. Because $dy_i/dg=-1$,

$$\frac{\partial\ln L}{\partial g}=(1-\beta)\sum_i\frac1{y_i}+\frac{\beta}{\eta^\beta}\sum_i y_i^{\beta-1}. \tag{3}$$

For $\beta\le1$ the first term is non-negative and the second positive. Raising the threshold then improves the fit at every allowed $g$, so a stationary point must have $\beta>1$. A local maximum with slope 0.7 cannot be found by better starting values, because there is none.

To follow the path of the optimizer, eliminate the scale. Setting $\partial\ln L/\partial\eta=0$ gives

$$-\frac{n\beta}{\eta}+\beta\eta^{-\beta-1}\sum_i y_i^\beta=0
\quad\Rightarrow\quad \eta^\beta=\frac1n\sum_i y_i^\beta. \tag{4}$$

This is a maximum: in the variable $q=\eta^{-\beta}$, the relevant part of (1) is $n\ln q-q\sum y_i^\beta$, which is concave. Inserting (4) turns the last term of (1) into $-n$:

$$\ell(\beta,g)=n\ln\beta-n\ln\Big(\frac1n\sum_i y_i^\beta\Big)+(\beta-1)\sum_i\ln y_i-n. \tag{5}$$

Its derivative with respect to $\beta$, divided by $n$, gives the slope equation

$$\frac1\beta+\frac1n\sum_i\ln y_i-\frac{\sum_i y_i^\beta\ln y_i}{\sum_i y_i^\beta}=0. \tag{6}$$

The last fraction is a mean of $\ln y$ with weights $y^\beta$, and its derivative is the weighted variance of $\ln y$. The left side therefore has derivative $-1/\beta^2-\mathrm{Var}(\ln y)<0$. It starts at $+\infty$ for $\beta\to0$ and ends at the mean of $\ln y$ minus its largest value, which is negative. There is one root for each $g$.

**What happens to your ten times**

Your numbers coincide with a constructed sample whose origin is known: the mid-quantiles $t_i=\eta[-\ln(1-(i-\tfrac12)/10)]^{1/\beta}$ with $\beta=0.7$, $\eta=1000$ s and $g=0$, rounded to 0.1 s. I can therefore compare the fits with a known truth. For the smallest time, $1000\,(-\ln0.95)^{1/0.7}$ s rounds to 14.4 s.

The true 1% lifetime, at which one device in a hundred has failed, is

$$t_{1\%}=g+\eta[-\ln0.99]^{1/\beta}=1000\,(0.01005)^{1/0.7}\ \text{s}=1.40\ \text{s}.$$

With $\beta$ and $\eta$ refitted at each imposed threshold, the results are:

| $\delta$ (s) | $\beta$ | $\eta$ (s) | $\ln L$ | $t_{1\%}$ (s) |
|---:|---:|---:|---:|---:|
| 14.4 ($g=0$) | 0.749 | 988 | −79.90 | 2.13 |
| 1 | 0.646 | 889 | −78.82 | 14.12 |
| 0.1 | 0.583 | 836 | −77.90 | 14.61 |
| $10^{-3}$ | 0.485 | 752 | −75.73 | 14.46 |
| $10^{-6}$ | 0.382 | 658 | −71.79 | 14.40 |
| $10^{-12}$ | 0.261 | 528 | −62.32 | 14.40 |

From first to last row the log-likelihood gains 17.6. Meanwhile the slope falls to 0.261, far below the true 0.7, and the 1% lifetime becomes about ten times too long. The lifetime estimate has turned into a copy of the first failure time: $g$ approaches 14.4 s, and the added term $\eta(0.01005)^{1/\beta}$ collapses as $\beta$ falls.

Equation (2) can be read off when the slope and scale are instead held at their true values. Between $\delta=10^{-3}$ and $10^{-6}$ s, $\ln L$ then rises from −76.780 to −74.707, by 2.073. The prediction is $(1-0.7)\ln10^3=2.072$.

Could a good interior maximum have been missed? By (3) it would need $\beta>1$. I evaluated the derivative of the refitted likelihood at 500 values of $\delta$, evenly spaced in $\ln\delta$ from $10^5$ s down to $e^{-200}$ s. It favoured a later threshold at every one. This numerical scan shows no interior maximum for this sample.

**The end of the ridge**

Let $\Lambda=\ln(1/\delta)$, with $\delta$ in seconds, and try $\beta=c/\Lambda$ for large $\Lambda$. Then $y_1^\beta=e^{-c}$, whereas $y_i^\beta\to1$ for the others. The three terms of (6) become, to leading order,

$$\frac{\Lambda}{c},\qquad -\frac{\Lambda}{n},\qquad +\frac{\Lambda e^{-c}}{n-1+e^{-c}}.$$

The last sign is positive because (6) subtracts a mean containing $\ln y_1=-\Lambda$. Multiplying the sum by $n/\Lambda$ gives

$$\frac nc-1+\frac{n e^{-c}}{n-1+e^{-c}}=0. \tag{7}$$

For $n=10$, $c=10.0005$. In (5), $n\ln\beta=n\ln c-n\ln\Lambda$, the first device contributes $(\beta-1)(-\Lambda)=\Lambda-c$, and everything else tends to a constant. Hence

$$\ell=\Lambda-n\ln\Lambda+\text{constant}+o(1). \tag{8}$$

The likelihood grows without limit while the slope tends to zero: the fit degenerates as its score improves. The limit is slow, since the neglected logarithms of the other gaps are small only relative to $\Lambda$. At $\delta=10^{-12}$ s, $\Lambda=27.6$ and $c/\Lambda=0.36$, still well above the fitted 0.261. At $\Lambda=10^5$ the numerical root of (6) agrees with $c/\Lambda$ to within 0.1%.

**A sample with a slope well above one**

Take 40 mid-quantiles from a population with $\beta=3$, $\eta=1000$ s and $g=0$. The first failure is at 232.6 s. Here a sensible local maximum exists, at $g=57.7$ s, $\beta=2.84$, $\eta=937$ s, with $\ln L=-287.18$.

Moving the threshold closer to the first failure, the refitted likelihood falls to −299.68 at $\delta=3.7\times10^{-11}$ s and then rises. This turning point is a saddle: a minimum along the path in $g$, but a maximum in $\beta$ and $\eta$. Its slope prints as 1.000, which may seem to conflict with the requirement $\beta>1$. Insert (4) into (3) and set the result to zero. For tiny $\delta$ and $\beta$ near one, the first sum is about $1/\delta$ and the second term about $n/\bar y$, with $\bar y$ the mean gap. Thus $\beta-1\approx n\delta/\bar y$. With gaps of hundreds of seconds this is of order $10^{-12}$: positive, but invisible in print.

The singular ridge overtakes the local maximum at $\delta=1.4\times10^{-29}$ s, where the slope is 0.51. That gap is far below the spacing of double-precision numbers near 232.6 s, about $3\times10^{-14}$ s, so the crossing is visible only if $\ln\delta$ rather than $g$ is the working variable. A local search started near the sensible solution can remain there. If a threshold must be fitted to this sample, that local maximum is the candidate to use, not the global supremum, which is infinite here too. It is still no proof of a threshold: it gives 57.7 s where the true value is zero. Nor does every sample have such a maximum, as your ten times show.

**When ordinary likelihood theory applies**

The usual standard errors need a finite information about $g$. For one device the score is

$$s=\frac1\eta\left[\frac{1-\beta}{x}+\beta x^{\beta-1}\right].$$

Since $x^\beta$ has a unit exponential distribution, $E[x^k]=\Gamma(1+k/\beta)$ when this exists. Put $a=1-2/\beta$. Then $E[x^{-2}]=\Gamma(a)$, $E[x^{\beta-2}]=a\Gamma(a)$ and $E[x^{2\beta-2}]=a(1+a)\Gamma(a)$. Therefore

$$\eta^2E[s^2]=\Gamma(a)\left[(\beta-1)^2-2\beta(\beta-1)a+\beta^2a(1+a)\right].$$

With $\beta a=\beta-2$ and $\beta(1+a)=2(\beta-1)$, the last two terms are $-2(\beta-1)(\beta-2)$ and $+2(\beta-1)(\beta-2)$. They cancel:

$$E[s^2]=\frac{(\beta-1)^2}{\eta^2}\,\Gamma\!\left(1-\frac2\beta\right),\qquad\beta>2. \tag{9}$$

For $\beta=3$ this is $10.716/\eta^2$ per device. Near $x=0$ the integrand behaves as $(1-\beta)^2\beta x^{\beta-3}$, so the integral diverges for $\beta\le2$, except at $\beta=1$, where the coefficient vanishes. That exception is not a return to regularity, because the edge of the allowed times still moves with $g$.

Infinite information reflects a sharp edge. The probability that all $n$ devices survive a time $s$ beyond the threshold is $\exp[-n(s/\eta)^\beta]$, so the median distance of the first failure from the threshold is

$$\eta\left(\frac{\ln2}{n}\right)^{1/\beta}=1000\left(\frac{0.693}{10}\right)^{1/0.7}\text{s}=22.1\ \text{s}. \tag{10}$$

It shrinks as $n^{-1/\beta}$, faster than $n^{-1/2}$ when $\beta<2$. A real threshold can thus be located well with a small slope. But the first failure lies above the threshold, so taking it as the estimate errs on the optimistic side.

**Does finite time resolution cure the problem?**

It cures the infinity. An instrument with readout step $h$ reports an interval, whose probability is $P_i=F(t_i+h/2)-F(t_i-h/2)\le1$. The product of such probabilities is bounded.

It need not cure the attraction. For fixed $\beta\le1$ the density falls with time, so raising $g$ increases every $P_i$ until $g$ reaches the lower edge of the first interval. Beyond that edge, part of the first interval is lost. For fixed $\beta<1$ and small $h$, compare the first factor at the two thresholds:

$$P_1(g=t_1-h/2)\approx(h/\eta)^\beta,\qquad P_1(g=0)\approx h f(t_1).$$

Their ratio is proportional to $h^{\beta-1}$; the ratios for the other devices tend to constants. The gain in $\ln L$ therefore grows as

$$(1-\beta)\ln(1/h)+\text{constant}. \tag{11}$$

For your times and $h=0.1$ s, I refitted $\beta$ and $\eta$ at $g=14.35$ s, the edge, and at nine other thresholds: −1000, −100, 0, 10, 14, 14.34, 14.36, 14.40 and 14.44 s. The edge was best, with $\beta=0.540$ and $\eta=800$ s. Its gain over $g=0$ is 2.59.

If the same recorded times are assigned steps of $10^{-3}$ and $10^{-5}$ s, the gain becomes 4.94 and 7.65. The failures have not changed; the claimed precision has. Much of the apparent evidence is set by the clock.

**Does the threshold improve the lifetime estimate?**

That depends on whether a threshold exists and on how large it is. I compared two estimators on 4000 simulated samples of ten, with $\beta=0.7$ and $\eta=1000$ s. One fixes $g=0$. The other places $g$ 0.05 s below the first failure (or at zero if that failure comes sooner) and refits $\beta$ and $\eta$ with the density likelihood. The error is the root-mean-square of $\ln(\text{estimate}/\text{truth})$ for the 1% lifetime.

- **No true threshold; truth 1.40 s.** The $g=0$ fit has median 2.52 s and error 1.87. The threshold fit has median 23.4 s and error 3.05.
- **True threshold 200 s; truth 201.4 s.** The $g=0$ fit has median 23.0 s and error 2.38. The threshold fit has median 222 s and error 0.27.

An error of 1.87 corresponds to a factor of $e^{1.87}\approx6.5$. Large errors weigh heavily in this root-mean-square measure, so the factor is not the error of a typical sample, but ten devices clearly determine the 1% lifetime poorly even with the right model. The threshold raises that factor to about 21 when it is fictitious. With a real threshold of 200 s, omitting it is the worse choice; a real threshold of only a few seconds, small against the 22 s that typically separate it from the first failure, would not justify the threshold fit.

The likelihood-ratio test cannot decide between them in its usual form. Its nominal 5% limit for one added parameter is a gain of 1.92 in $\ln L$. In the samples without a threshold, the fit stopped at 0.05 s exceeded this limit in 68.6% of cases; stopping at $5\times10^{-5}$ s raised that to 99.6%. The false-alarm rate depends on where the search stops.

**How this compares with real oxides**

A slope below one is plausible for defect-related (extrinsic) breakdown, whereas intrinsic wear-out of a 7 nm oxide has a markedly larger slope. I take 10 MV/cm and 398 K as rough conditions of an accelerated test; this field is far above normal use. The following sizes also rest on rough typical parameters.

- *Intrinsic wear-out*, with slope 5 and scale $10^5$ s, has a cumulative hazard of $(4794/10^5)^5=2.5\times10^{-7}$ at the last failure. It is negligible only if the scale really is that long, which is optimistic at 10 MV/cm. The hazard varies as the inverse fifth power of the scale: it would be 0.025 for $10^4$ s and 0.8 for $5\times10^3$ s. The intrinsic lifetime must therefore be measured on the same oxide. If it is only a few thousand seconds, the late failures mix two mechanisms and a single Weibull law does not describe them.
- *Thickness and temperature.* With a field acceleration of 2.3 per MV/cm in log life, a thickness spread of 0.07 nm at fixed voltage gives a log-life spread of $2.3\times10\times0.01=0.23$. A 1 K spread with activation energy 0.7 eV adds 0.05 in quadrature. The local population slope at 1000 s changes from 0.700 to 0.691.
- *Charge trapping* is the largest of these effects for the values assumed here. A 0.1 V shift across 7 nm is 0.143 MV/cm, or a life factor of 1.39. If the logarithm of this factor grows linearly in $\ln t$, from zero at the first failure to its full value at the last, removing the factor changes the $g=0$ slope from 0.749 to 0.794, about 6%. This assumes that trapping lengthens the late lives; if it shortens them instead, the corrected slope falls to about 0.71.
- *A clock error* of 0.5 s either way leaves that slope between 0.747 and 0.751.

With these assumed sizes, none of the effects brings the slope above one. A real batch may also break the assumption that every capacitor carries a critical defect. Ten failures out of ten make that unlikely for this sample unless survivors were left out of the list. If half do, and the rest survive the test, the population's 1% lifetime is the 2% lifetime of the defective half, longer by about $2^{1/0.7}\approx2.7$.

**What to do with the fit**

For these data I would report the $g=0$ fit, with its wide uncertainty, and state that $g=0$ is a physical assumption: a defective spot can fail as soon as stress begins. Restricting the search to $\beta\ge1$ removes the divergence, but imposes the wrong slope if defects really give 0.7.

If a delay is physically plausible, test it with larger areas. For independent, uniformly scattered defects, an area $r$ times larger survives with probability

$$\left[e^{-((t-g)/\eta)^\beta}\right]^r=\exp\left[-\left(\frac{t-g}{\eta r^{-1/\beta}}\right)^\beta\right].$$

The scale shrinks by $r^{-1/\beta}$, but the threshold stays put. Under these conditions a real threshold remains as a floor while failures crowd towards it; if the true threshold is zero, a fictitious one will very probably be undercut by earlier failures once $r$ is large enough. That is evidence which a tighter stopping tolerance cannot manufacture. The numerical output below gives the computed values in more detail.

## Values computed for the example and the checks

```
Sample 1 (s): 14.4 74.6 168.7 300.3 479.5
  continued (s): 725.1 1071.9 1594.6 2496.2 4794.2
True slope 0.7, scale 1000 s, threshold 0 s, n = 10
Fixed = true slope and scale; free = both refitted
delta(s)  slope  scale(s)  lnL free  lnL fixed  t1%(s)
 1.4e+01  0.749    987.9   -79.903   -79.945     2.129
 1.0e+00  0.646    888.6   -78.816   -78.877    14.119
 1.0e-01  0.583    835.5   -77.896   -78.164    14.613
 1.0e-03  0.485    752.1   -75.730   -76.780    14.456
 1.0e-06  0.382    657.7   -71.790   -74.707    14.404
 1.0e-12  0.261    527.9   -62.323   -70.563    14.400
True 1% lifetime: 1.399 s
Ridge constant c for n = 10: 10.0005
Sample 2: n = 40, true slope 3, scale 1000 s, first 232.6 s
  local maximum: g = 57.7 s, slope 2.837
  its scale 937.4 s, ln L -287.179
  saddle: delta 3.72e-11 s, slope 1.000, ln L -299.684
  ridge overtakes at delta 1.40e-29 s, slope 0.510
Threshold information x scale^2, slope 3: 10.7158 per device
Median first failure above threshold, n = 10: 22.08 s
Interval fit, h = 0.1 s: g = 14.35 s, slope 0.540, scale 799.5 s
  h = 1e-01 s: gain in ln L over g = 0: 2.589
  h = 1e-03 s: gain in ln L over g = 0: 4.938
  h = 1e-05 s: gain in ln L over g = 0: 7.653
Simulation: 4000 samples of 10; threshold stopped 0.05 s below first
  true g = 0 s, true 1% lifetime 1.40 s
    median 1% estimate: g=0 fit 2.52 s, threshold fit 23.38 s
    rms log error: g=0 fit 1.87, threshold fit 3.05
    nominal 5% limit in ln L gain: 1.921
    false alarms: 68.6% (0.05 s), 99.6% (5e-5 s)
  true g = 200 s, true 1% lifetime 201.40 s
    median 1% estimate: g=0 fit 23.00 s, threshold fit 222.00 s
    rms log error: g=0 fit 2.38, threshold fit 0.27
Oxide (rough): 7.0 nm, 10.0 MV/cm, 398 K
  intrinsic: slope 5, scale 1e+05 s; hazard at last failure 2.5e-07
  acceleration 2.3 per MV/cm, activation 0.7 eV
  log-life spread: 0.07 nm gives 0.230, 1 K gives 0.051
  population slope at scale time with both spreads: 0.6906
  trapping 0.1 V: 0.143 MV/cm, life factor 1.389
  g=0 slope after trapping correction: 0.794
  g=0 slope for clock shift -/+0.5 s: 0.747, 0.751
```
